# Is the current times the divergence of F a new interaction?

## Question

I am setting up a low-energy description of electrons and muons in which unknown heavy physics appears as small corrections to QED. One correction I want to allow is

\[
a\,J_\nu\,\partial_\mu F^{\mu\nu},
\]

where \(J^\nu\) is the electromagnetic current. Another is the four-fermion contact term \(g\,J_\nu J^\nu\). Both are Lorentz and gauge invariant. One contains a photon field and the other does not, and the first appears to give the leptons a charge radius. I therefore took them for two separate interactions with two measurable coefficients.

When I fit both to electron–muon scattering, however, the fit fixes only one combination of \(a\) and \(g\). Is this a weakness of that process, to be cured by other data such as scattering with an emitted photon? Or is something wrong with counting each gauge-invariant operator as a new interaction?

## Answer

The counting is wrong. Gauge invariance decides which terms may be written down, not whether their effects differ. A change of photon variable turns your first operator into the contact term \(ea\,J_\nu J^\nu\), plus a term of order \(a^2\). At first order, tree-level scattering depends on \(g+ea\), and an emitted photon does not separate the two coefficients.

**Conventions.** I set \(\hbar=c=1\), use the metric \((+,-,-,-)\) and Heaviside–Lorentz fields, and work at tree level. The current is

\[
J^\nu=\sum_f Q_f\,\bar\psi_f\gamma^\nu\psi_f ,
\]

with \(e>0\) and \(Q=-1\) for both leptons. Apart from the free fermion terms, the Lagrangian is

\[
\mathcal L_A=-\tfrac14F_{\mu\nu}F^{\mu\nu}-eJ_\nu A^\nu+aJ_\nu\partial_\mu F^{\mu\nu}.
\]

The coefficient \(a\) has dimension \(1/\text{mass}^2\).

### Removing the operator

Since \(F^{\mu\nu}=\partial^\mu A^\nu-\partial^\nu A^\mu\), its divergence is linear in \(A\):

\[
\partial_\mu F^{\mu\nu}=K^{\nu\mu}A_\mu,\qquad
K^{\nu\mu}=g^{\nu\mu}\Box-\partial^\nu\partial^\mu .
\]

The Maxwell term can be written with the same \(K\). The antisymmetry of \(F\) and one partial integration give

\[
-\tfrac14F_{\mu\nu}F^{\mu\nu}
=-\tfrac12(\partial_\mu A_\nu)F^{\mu\nu}
\simeq\tfrac12A_\nu\partial_\mu F^{\mu\nu}
=\tfrac12AKA ,
\]

where \(\simeq\) means equality up to a total derivative and indices are suppressed at the end. Hence

\[
\mathcal L_A\simeq\tfrac12AKA-eJ\!\cdot\!A+aJKA .
\]

Two partial integrations show that \(XKY\simeq YKX\) for any vector fields \(X,Y\). Now substitute \(A=A'-aJ\). The three terms become

\[
\begin{aligned}
\tfrac12AKA&\simeq\tfrac12A'KA'-aJKA'+\tfrac12a^2JKJ,\\
-eJ\!\cdot\!A&=-eJ\!\cdot\!A'+ea\,J\!\cdot\!J,\\
aJKA&=aJKA'-a^2JKJ .
\end{aligned}
\]

The terms \(\pm aJKA'\) cancel, and the \(a^2\) terms add up to \(-\tfrac12a^2JKJ\). The identity used for the Maxwell term holds for any vector field, so with \(J_{\mu\nu}=\partial_\mu J_\nu-\partial_\nu J_\mu\) it gives \(-\tfrac12JKJ\simeq\tfrac14J_{\mu\nu}J^{\mu\nu}\). The result is

\[
\mathcal L_B=-\tfrac14F'_{\mu\nu}F'^{\mu\nu}-eJ\!\cdot\!A'
+ea\,J\!\cdot\!J+\tfrac14a^2J_{\mu\nu}J^{\mu\nu}.
\]

Nothing has been expanded in \(a\), and current conservation has not been used.

The same contact term follows from putting the lowest-order field equation \(\partial_\mu F^{\mu\nu}=eJ^\nu\) into the operator. That shortcut is right at first order, but it misses the \(a^2\) term.

### Why scattering does not notice the change

The Dirac current is gauge invariant and contains no photon field. The new variable \(A'=A+aJ\) therefore transforms as \(A\) does, and one may fix the gauge for \(A'\) in the usual way. The fermion fields are untouched.

Correlation functions of \(A\) and \(A'\) do differ, by insertions of \(aJ\). A scattering amplitude with an external photon of momentum \(q\) is read from the pole at \(q^2=0\). At tree level an inserted \(J\) attaches directly to a fermion line, with no photon propagator carrying \(q\), so it has no such pole. The difference drops out of the amplitude.

### Electron–muon scattering, term by term

Take a photon of momentum \(q\) flowing into a vertex, \(A_\mu=\epsilon_\mu e^{-iq\cdot x}\). Each derivative gives \(-iq\), so

\[
K^{\nu\mu}A_\mu=-(q^2\epsilon^\nu-q^\nu\,q\!\cdot\!\epsilon)\,e^{-iq\cdot x}.
\]

Multiplying the interaction Lagrangian by \(i\) gives the vertex

\[
-iQ\left[e\gamma^\nu+a\,(q^2\gamma^\nu-\not q\,q^\nu)\right].
\]

Let the electron go from \(p_1\) to \(p_3\) and the muon from \(p_2\) to \(p_4\), with \(q=p_3-p_1\) and \(t=q^2\). The Dirac equation gives

\[
\bar u_3\not q\,u_1=\bar u_3(\not p_3-\not p_1)u_1=(m_e-m_e)\bar u_3u_1=0,
\]

and the same holds for the muon. Each vertex thus reduces to \(-iQ(e+at)\gamma^\nu\). Write \(j_1,j_2\) for the electron and muon transition currents, charges \(Q\) included. The propagator \(-ig_{\mu\nu}/t\) then gives

\[
i\mathcal M_A=[-i(e+at)]^2\,\frac{-i}{t}\,j_1\!\cdot\!j_2
=i\,\frac{(e+at)^2}{t}\,j_1\!\cdot\!j_2 ,
\]

\[
\mathcal M_A=\left(\frac{e^2}{t}+2ea+a^2t\right)j_1\!\cdot\!j_2 .
\]

In \(\mathcal L_B\) these three pieces have separate origins:

- Ordinary photon exchange gives \(e^2/t\).
- With \(J=J_e+J_\mu\), the contact term contains \(2ea\,J_e\!\cdot\!J_\mu\), which gives \(2ea\).
- The last term, in the form \(-\tfrac12a^2JKJ\), contains \(-a^2J_eKJ_\mu\). Between these states \(K\to-t\,g\), because the \(q^\nu q^\mu\) part vanishes on conserved currents. This gives \(+a^2t\).

The operator's first-order effect has no pole in \(t\): the factor \(q^2\) in the vertex cancels the \(1/q^2\) of the propagator. A photon line in a diagram is therefore no proof of a long-range force.

### Would photon emission separate them?

For a real photon, \(q^2=0\) and \(q\cdot\epsilon=0\), so the \(a\)-part of the vertex vanishes. Tree-level Compton scattering is unchanged, even though its internal electron is off shell. The contact term does not contribute to this process at tree level either.

In \(e\mu\to e\mu\gamma\), suppose that the electron emits the real photon. The virtual photon now ends on an off-shell electron at one vertex, where \(\not q\,q^\nu\) need not vanish by itself. Its index \(\nu\) is passed by the Feynman-gauge propagator to the muon current, and \(q\cdot j_2=0\) because both external muons are on shell. Exchange again carries the factor

\[
\frac{(e+aq^2)^2}{q^2}=\frac{e^2}{q^2}+2ea+a^2q^2 ,
\]

where \(q\) is now the momentum transferred to the muon. The contact terms of \(\mathcal L_B\) supply the last two pieces, with the real photon emitted from the same electron line. When the muon emits, the roles are exchanged. The extra process gives new kinematics but no new combination of \(a\) and \(g\).

### What happened to the charge radius?

In the variable \(A\), the lepton vertex has the form factor

\[
F(q^2)=1+\frac{a}{e}q^2 .
\]

Comparison with the definition \(F=1+r^2q^2/6+\dots\) gives \(r^2=6a/e\). In the variable \(A'\) the tree-level vertex has \(F=1\) and no radius, and the contact term carries the effect.

A prescribed external current does not escape this. If it couples through \(-eJ_{\rm ext}\cdot A\), the substitution produces \(-eJ_{\rm ext}\cdot A'+ea\,J_{\rm ext}\cdot J\), so the radius returns as a contact interaction with the source. Your term \(gJ\!\cdot\!J\) contains only the leptons and does not affect this scattering at tree level, so a source assumed to couple through \(A\) alone would measure \(a\) by itself. But that assumption holds only in one choice of photon variable. A direct term \(g_{\rm ext}J_{\rm ext}\!\cdot\!J\) is equally allowed, and with it scattering from the source fixes only \(g_{\rm ext}+ea\) at first order. With your term \(gJ\!\cdot\!J\) included, electron–muon scattering at first order is

\[
\mathcal M=\frac{e^2}{t}\left[1+\frac{2(g+ea)}{e^2}\,t\right]j_1\!\cdot\!j_2 .
\]

The slope in \(t\) measures \(g+ea\). Calling it a radius or a contact force is a choice of variables. If you set \(g=0\) by convention, \(a\) becomes measurable, but only as a name for this combination.

A neutral fermion shows this most plainly. Let the operator contain another current, \(j^\nu=\sum_f c_f\bar\psi_f\gamma^\nu\psi_f\). The shift \(A=A'-aj\) goes through as before and leaves

\[
ea\,J\!\cdot\!j+\tfrac14a^2j_{\mu\nu}j^{\mu\nu},\qquad j_{\mu\nu}=\partial_\mu j_\nu-\partial_\nu j_\mu .
\]

If only the neutral particle has \(c\neq0\), its scattering from a particle of charge \(Q\) is a pure contact interaction with coefficient \(ea\,cQ\). There is no Coulomb pole to modify. Between two such neutral particles the first-order term is absent, and the effect starts at \(a^2\).

### A third operator, and one that is different

Add \(b\,(\partial_\mu F^{\mu\nu})^2=b\,(KA)\!\cdot\!(KA)\). Under \(A=A'+\delta\) with small \(\delta\), the QED part changes by \(\delta\cdot(KA'-eJ)\), up to a total derivative. Choose \(\delta=-b(KA'+eJ)\). The change is

\[
-b(KA'+eJ)\!\cdot\!(KA'-eJ)=-b(KA')^2+e^2b\,J\!\cdot\!J .
\]

The first term cancels the new operator and the second is again a contact term. The part of \(\delta\) linear in \(A'\) vanishes for a real photon, so the external states are unaffected. Three gauge-invariant operators thus enter at first order through one number:

\[
g+ea+e^2b .
\]

It would be equally wrong to conclude that every operator containing \(F\) can be traded for \(J\!\cdot\!J\). The Pauli term \(-\tfrac d2\sum_fQ_f\bar\psi_f\sigma^{\mu\nu}\psi_fF_{\mu\nu}\), with \(\sigma^{\mu\nu}=\tfrac i2[\gamma^\mu,\gamma^\nu]\), contains \(F\) itself and not its divergence. Its vertex survives for a real photon. I evaluated the Compton amplitudes with explicit spinors for \(d=e/(100\ \text{GeV})\), at 10 GeV total centre-of-mass energy and photon direction \(\cos\theta=0.2\) relative to the incoming photon, with one fixed pair of linear polarizations. For that pair, with electron spins quantized along the beam axis in the rest frame, the largest change among the spin states was 0.088 of the largest QED amplitude. The figure depends on the polarizations and the spin basis chosen: other pairs of linear polarizations give values from about 0.01 to 0.25. What matters is that it is not zero. It is a change of amplitudes, not of the rate. In the unpolarized rate the part odd in \(d\) is suppressed by the electron mass to \(3\times10^{-6}\), and the part even in \(d\) is 1.4%. This value of \(d\) is for illustration only: it would shift the electron's \((g-2)/2\) by \(2m_ed/e=1.0\times10^{-5}\), far more than measurement allows. The three operators above leave this process unchanged at first order, so the Pauli term is an independent interaction.

### A numerical case

Take electron–muon scattering at \(\sqrt s=10\) GeV and a centre-of-mass angle of \(90^\circ\). Let \(a=e/\Lambda^2\) with the round value \(\Lambda=100\) GeV. This value is chosen to make the effect visible and is not allowed for real leptons. Written as \((4\pi/\Lambda'^2)\,J_e\!\cdot\!J_\mu\), the equivalent contact term has \(\Lambda'=0.83\) TeV, while LEP data require more than 10 TeV. With the low-energy fine-structure constant,

\[
e=\sqrt{4\pi\alpha}=0.30282,\qquad
a=\frac{0.30282}{10^4\ \text{GeV}^2}=3.0282\times10^{-5}\ \text{GeV}^{-2},
\]

and the equivalent contact coefficient is \(ea=9.170\times10^{-6}\ \text{GeV}^{-2}\).

At this angle \(t=-2p^2\), where \(p\) is the centre-of-mass momentum. With the lepton masses included, \(t=-49.989\ \text{GeV}^2\), so

\[
x=\frac{at}{e}=\frac{t}{\Lambda^2}=-0.0049989 .
\]

Every amplitude here is a number times the same \(j_1\!\cdot\!j_2\), so the cross-section ratios do not depend on spin:

\[
\begin{aligned}
\text{operator:}\quad &(1+x)^4=0.980154,\\
\text{contact term alone:}\quad &(1+2x)^2=0.980104,\\
\text{both new terms of }\mathcal L_B:\quad &(1+2x+x^2)^2=0.980154 .
\end{aligned}
\]

The QED cross-section, from explicit spinor amplitudes summed over final and averaged over initial spins with \(d\sigma/d\Omega=\overline{|\mathcal M|^2}/(64\pi^2s)\), is \(1.33152\times10^{-6}\ \text{GeV}^{-2}\)/sr, or 518.47 pb/sr. The operator lowers it to 508.18 pb/sr. The contact term alone gives 508.15 pb/sr, and adding the quadratic term restores 508.18 pb/sr. These digits compare the descriptions with one another. They are not a prediction, because loops, the running of \(\alpha\) and Z exchange are left out. The leptonic running of \(\alpha\) alone raises this rate by about 4%, more than the operator lowers it, and Z exchange adds about 0.25%.

The first-order shift is \(4x=-0.0199955\), about a 2% reduction. The choices \(a=e/\Lambda^2\), \(b=1/\Lambda^2\) and \(g=e^2/\Lambda^2\), taken one at a time, all give this value.

Your fit's undetermined direction appears if you take \(a=e/\Lambda^2\) together with \(g=-e^2/\Lambda^2\). The amplitude factor is then \((1+x)^2-2x=1+x^2\), and the cross-section ratio is

\[
(1+x^2)^2=1.00005 .
\]

Each term alone shifts the rate by about 2%; together they leave five parts in \(10^5\). In the variable \(A\) the lepton still has a radius \(r=\sqrt6/\Lambda=0.00483\) fm, although the first-order deviation from QED has disappeared.

### Where the equivalence needs care

Replacing the operator by the contact term alone requires \(|at/e|\ll1\). Formally, at \(x=-1\) the operator amplitude vanishes, since \((1+x)^2=0\), while the contact term alone gives the factor \(1+2x=-1\) and hence the QED rate. The quadratic term repairs the equality between \(\mathcal L_A\) and \(\mathcal L_B\), but it does not make either a reliable description of heavy physics there. At order \(a^2\), other operators of the same dimension as \(J_{\mu\nu}J^{\mu\nu}\) may contribute as well.

The operator list must also have room for the result. If your contact terms are restricted to a set that does not include \(J\!\cdot\!J\), removing \(aJ_\nu\partial_\mu F^{\mu\nu}\) takes you outside that set. Finally, the algebra used a current without \(A\) in it. The current of a charged scalar contains \(A\), so there the square cannot be completed in this simple form. The first-order result \(ea\,J\!\cdot\!J\) survives, with \(J\) the gauge-invariant current, but further terms appear at order \(a^2\) and beyond.

For your fit, keep either \(a\) or \(g\) and set the other to zero. If you keep \(g\), its fitted value stands for the whole combination \(g+ea\).

Numerical values quoted here were computed with a short program.
